# Centre-of-mass coupling of hydrogen in a uniform magnetic field

## Question: does the centre of mass of hydrogen separate in a uniform magnetic field?

At zero field I go over to centre-of-mass and relative coordinates and get $E=P^2/2M+E_{\rm int}$. The atom is neutral, so I expected a uniform magnetic field to act only on the internal motion, giving $E=P^2/2M+E_{\rm int}(B)$. When I change variables, however, I am left with terms that contain both sets of coordinates. Can a better gauge remove them? If not, what is conserved, and does it matter for a real hydrogen atom?

## Answer

No gauge removes the coupling. The total momentum is not conserved; the pseudomomentum $\mathbf K$ is. For a neutral atom $\mathbf K$ allows the centre-of-mass coordinate to be eliminated exactly, but the internal Hamiltonian that remains depends on the part of $\mathbf K$ across the field.

The treatment is nonrelativistic and without spin (in this model the spin Zeeman terms commute with everything below and add constants). Units are Rydberg atomic units: $\hbar=1$, $m_e=\tfrac12$, $e^2=2$, lengths in bohr, energies in Ry. The field is $\boldsymbol\gamma=\gamma\hat{\mathbf z}$ with $\gamma=B/B_0$, $B_0=\hbar/ea_0^2=235052$ T, and the charges are $q_e=-1$, $q_p=+1$. Define $M=m_e+m_p$, $\mu=m_em_p/M$, $\beta=(m_p-m_e)/M$, $\mathbf r=\mathbf r_e-\mathbf r_p$, $\mathbf R=(m_e\mathbf r_e+m_p\mathbf r_p)/M$.

### What is conserved

With $\boldsymbol\pi_i=\mathbf p_i-q_i\mathbf A(\mathbf r_i)$ and $\nabla\times\mathbf A=\boldsymbol\gamma$,
$$H=\frac{\pi_e^2}{2m_e}+\frac{\pi_p^2}{2m_p}-\frac2r .$$
For one particle $[p_a,f]=-i\partial_af$ gives $[\pi_a,\pi_b]=iq(\partial_aA_b-\partial_bA_a)=iq\,\epsilon_{abc}\gamma_c$ in any gauge. Because this commutator is a number, $[\pi^2,\pi_a]=2iq\,\epsilon_{bac}\pi_b\gamma_c$, so $i[\pi^2/2m,\pi_a]=q(\mathbf v\times\boldsymbol\gamma)_a$ with $\mathbf v=\boldsymbol\pi/m=i[H,\mathbf r_i]$. The two Coulomb forces are equal and opposite and cancel in $\boldsymbol\Pi=\boldsymbol\pi_e+\boldsymbol\pi_p=M\dot{\mathbf R}$, which leaves
$$i[H,\boldsymbol\Pi]=-\mathbf v_e\times\boldsymbol\gamma+\mathbf v_p\times\boldsymbol\gamma=\boldsymbol\gamma\times(\mathbf v_e-\mathbf v_p).$$
This is where the expectation in the question fails: neutrality cancels the Lorentz forces only if both charges have the same velocity across the field. The right side is the time derivative of $\boldsymbol\gamma\times\mathbf r$, so
$$\mathbf K=\sum_i(\boldsymbol\pi_i+q_i\boldsymbol\gamma\times\mathbf r_i)=\boldsymbol\Pi-\boldsymbol\gamma\times\mathbf r$$
commutes with $H$. The first form is conserved for any charges, since $q\,\mathbf v\times\boldsymbol\gamma+q\,\boldsymbol\gamma\times\mathbf v=0$ for each particle.

The canonical momentum $\mathbf P=\boldsymbol\Pi+\sum q_i\mathbf A(\mathbf r_i)$ depends on the gauge. For $\mathbf A=\tfrac12\boldsymbol\gamma\times\mathbf r_i$ it is $\mathbf P=\boldsymbol\Pi-\tfrac12\boldsymbol\gamma\times\mathbf r$, whose derivative $\tfrac12\boldsymbol\gamma\times(\mathbf v_e-\mathbf v_p)$ is not zero. For $\mathbf A=(0,\gamma x_i,0)$ one has $P_y=\Pi_y-\gamma x=K_y$, which is conserved, but $P_x=\Pi_x$ is not.

One particle contributes $K_x=\pi_x-q\gamma y$ and $K_y=\pi_y+q\gamma x$, so
$$[K_x,K_y]=[\pi_x,\pi_y]+q\gamma[\pi_x,x]-q\gamma[y,\pi_y]=iq\gamma-iq\gamma-iq\gamma=-iq\gamma .$$
The sum over particles is $-i\gamma Q$, with $Q$ the total charge. Only for $Q=0$ can all components of $\mathbf K$ be sharp together; what follows does not hold for an ion.

### Eliminating $\mathbf R$

In the symmetric gauge $\mathbf K=\mathbf P-\tfrac12\boldsymbol\gamma\times\mathbf r$ with $\mathbf P=-i\nabla_{\mathbf R}$. The eigenvalue equation $-i\nabla_{\mathbf R}\Psi=(\mathbf K+\tfrac12\boldsymbol\gamma\times\mathbf r)\Psi$ integrates to
$$\Psi=e^{i(\mathbf K+\frac12\boldsymbol\gamma\times\mathbf r)\cdot\mathbf R}\,\psi(\mathbf r).$$
The chain rule gives $\mathbf p_e=\frac{m_e}M\mathbf P+\mathbf p$ and $\mathbf p_p=\frac{m_p}M\mathbf P-\mathbf p$ with $\mathbf p=-i\nabla_{\mathbf r}$; also $\mathbf r_e=\mathbf R+\frac{m_p}M\mathbf r$ and $\mathbf r_p=\mathbf R-\frac{m_e}M\mathbf r$. Moving the phase to the left replaces $\mathbf P\to\mathbf K+\tfrac12\boldsymbol\gamma\times\mathbf r$ and, since $(\boldsymbol\gamma\times\mathbf r)\cdot\mathbf R=\mathbf r\cdot(\mathbf R\times\boldsymbol\gamma)$, $\mathbf p\to\mathbf p-\tfrac12\boldsymbol\gamma\times\mathbf R$. Then
$$\boldsymbol\pi_e=\mathbf p_e+\tfrac12\boldsymbol\gamma\times\mathbf r_e\to\tfrac{m_e}M(\mathbf K+\tfrac12\boldsymbol\gamma\times\mathbf r)+\mathbf p-\tfrac12\boldsymbol\gamma\times\mathbf R+\tfrac12\boldsymbol\gamma\times\mathbf R+\tfrac{m_p}{2M}\boldsymbol\gamma\times\mathbf r=\tfrac{m_e}M\mathbf K+\mathbf p+\tfrac12\boldsymbol\gamma\times\mathbf r,$$
$$\boldsymbol\pi_p=\mathbf p_p-\tfrac12\boldsymbol\gamma\times\mathbf r_p\to\tfrac{m_p}M(\mathbf K+\tfrac12\boldsymbol\gamma\times\mathbf r)-\mathbf p+\tfrac12\boldsymbol\gamma\times\mathbf R-\tfrac12\boldsymbol\gamma\times\mathbf R+\tfrac{m_e}{2M}\boldsymbol\gamma\times\mathbf r=\tfrac{m_p}M\mathbf K-\mathbf p+\tfrac12\boldsymbol\gamma\times\mathbf r .$$
$\mathbf R$ has dropped out. The sum is $\boldsymbol\Pi\to\mathbf K+\boldsymbol\gamma\times\mathbf r$, and the relative combination is $\boldsymbol\pi=(m_p\boldsymbol\pi_e-m_e\boldsymbol\pi_p)/M\to\mathbf p+\tfrac12\beta\boldsymbol\gamma\times\mathbf r$. Inserting the inverse relations $\boldsymbol\pi_e=\frac{m_e}M\boldsymbol\Pi+\boldsymbol\pi$, $\boldsymbol\pi_p=\frac{m_p}M\boldsymbol\Pi-\boldsymbol\pi$ into the kinetic energy, the cross terms $\pm(\boldsymbol\Pi\cdot\boldsymbol\pi+\boldsymbol\pi\cdot\boldsymbol\Pi)/2M$ cancel and
$$H_K=\frac{(\mathbf p+\frac12\beta\boldsymbol\gamma\times\mathbf r)^2}{2\mu}+V_K,\qquad V_K=\frac{(\mathbf K+\boldsymbol\gamma\times\mathbf r)^2}{2M}-\frac2r .$$
The first term of $V_K$ is the kinetic energy of the centre of mass, now a function of the internal coordinate. It is built from $\boldsymbol\Pi$ and therefore has a gauge-independent meaning. Since $\boldsymbol\gamma\times\mathbf r$ has no $z$ component, $K_z$ enters only as $K_z^2/2M$: motion along the field does separate.

Take $\mathbf K=K\hat{\mathbf y}$, $K>0$, and $\boldsymbol\gamma\times\mathbf r=\gamma(-y,x,0)$. This vector has zero divergence, so it may stand on either side of $\mathbf p$, and $\mathbf p\cdot(\boldsymbol\gamma\times\mathbf r)=\gamma L_z$. The terms in $\rho^2=x^2+y^2$ add to $\frac{\gamma^2\rho^2}{8\mu}(\beta^2+4\mu/M)$, and $\beta^2+4\mu/M=[(m_p-m_e)^2+4m_em_p]/M^2=1$. Hence
$$H_K=\frac{p^2}{2\mu}+\frac{\beta\gamma}{2\mu}L_z+\frac{\gamma^2\rho^2}{8\mu}-\frac2r+\frac{K^2}{2M}+Fx,\qquad F=\frac{K\gamma}M .$$
All but the last term is the separated form of the question. The last is $\mathbf r\cdot(\mathbf K\times\boldsymbol\gamma)/M$, the energy of the pair in the electric field $(\mathbf K/M)\times\boldsymbol\gamma$: the motional Stark term. It couples $m$ to $m\pm1$, so $L_z$ is conserved only at $K=0$. It vanishes for $M\to\infty$ at fixed $K$ but survives at fixed $K/M$.

### Small $K$: a heavier atom

The ground state at $K=0$ has $m=0$ and $\langle x\rangle=0$, so $Fx$ acts first in second order:
$$E(K)=E_0+\frac{K^2}{2M}-\tfrac12\alpha F^2+O(F^4)=E_0+\frac{K^2}{2M_\perp}+O(F^4),\qquad M_\perp=\frac{M}{1-\alpha\gamma^2/M},$$
with $\alpha(\gamma)=2\sum_n|\langle n|x|0\rangle|^2/(E_n-E_0)$. By the Hellmann–Feynman theorem $\partial E/\partial\mathbf K=\langle\mathbf K+\boldsymbol\gamma\times\mathbf r\rangle/M=\langle\dot{\mathbf R}\rangle$, so the mean velocity is $K/M_\perp$ here, not $K/M$.

For $\gamma\to0$, put $a=1/2\mu$, so that $H_0=-a\nabla^2-2/r$, $\psi_0\propto e^{-r/a}$, $E_0=-1/a$. If $(H_0-E_0)g\psi_0=x\psi_0$, then $\alpha=2\langle xg\rangle$. The product rule gives $(H_0-E_0)g\psi_0=(-a\nabla^2g+2\partial_rg)\psi_0$. For $g=x(c_0+c_1r)$, with $\nabla^2(xr)=4x/r$, $\partial_rx=x/r$, $\partial_r(xr)=2x$, the bracket is $(2c_0-4ac_1)x/r+4c_1x$, so $c_1=\tfrac14$, $c_0=a/2$. With $x^2\to r^2/3$ and $\langle r^n\rangle=\tfrac12(n+2)!\,(a/2)^n$,
$$\alpha=\tfrac23\left(\tfrac a2\cdot3a^2+\tfrac14\cdot\tfrac{15}2a^3\right)=\tfrac94a^3=\tfrac94(2\mu)^{-3}.$$

In the opposite limit, with the Coulomb term removed, the transverse Hamiltonian at $K=0$ is an isotropic oscillator with $\Omega=\gamma/2\mu$ and length $\ell^2=1/\mu\Omega=2/\gamma$. With circular quanta $a_\pm=(a_x\mp ia_y)/\sqrt2$ and $L_z=n_+-n_-$ the energy is $\Omega[1+(1+\beta)n_++(1-\beta)n_-]$. Since $1+\beta=2m_p/M$ and $1-\beta=2m_e/M$, this equals $\gamma/2\mu+n_+\gamma/m_e+n_-\gamma/m_p$, the Landau levels of a free electron and a free proton. From $x=\tfrac\ell2(a_++a_-+\text{h.c.})$ each quantum has $|\langle1|x|0\rangle|^2=1/2\gamma$, so $\alpha=2\cdot\frac1{2\gamma}\cdot\frac{m_e+m_p}\gamma=M/\gamma^2$ and $M_\perp$ is infinite.

For the free pair this holds to all orders. The shift $\mathbf r=\mathbf u-(K/\gamma)\hat{\mathbf x}$ turns $\mathbf K+\boldsymbol\gamma\times\mathbf r$ into $\boldsymbol\gamma\times\mathbf u$, and the constant vector it leaves beside $\mathbf p$ is removed by a plane-wave phase. For two free charges $K/\gamma$ is only the separation of their orbit centres and costs no energy.

This disproves separation without any approximation. Restore the Coulomb term and take as trial function the free transverse ground state centred at $x=-K/\gamma$ times a very wide function of $z$. The $z$ kinetic energy tends to zero and the Coulomb energy is negative, so the ground energy obeys $E(K)\le\gamma/2\mu$ for every $K$. The ionization threshold is $\gamma/2\mu$ at all $K$, whereas $E_0+K^2/2M$ grows without limit.

### The outer well

Write $V_K=[\gamma^2y^2+(K+\gamma x)^2]/2M-2/r$. Then $\partial_zV=2z/r^3$ and $\partial_yV=y(\gamma^2/M+2/r^3)$ vanish only for $y=z=0$. On the positive $x$ axis $\partial_xV=\gamma(K+\gamma x)/M+2/x^2>0$. On the negative axis, $x=-s$, one has $V=(K-\gamma s)^2/2M-2/s$, and $dV/ds=0$ reads
$$\gamma s^2(K-\gamma s)=2M .$$
The left side has derivative $\gamma s(2K-3\gamma s)$ and its maximum at $s=2K/3\gamma$, where it equals $4K^3/27\gamma$. Two positive roots exist when this exceeds $2M$:
$$K>K_c=(27M\gamma/2)^{1/3}.$$
With $s=(K/\gamma)\sigma$ the equation is $\sigma^2(1-\sigma)=2M\gamma/K^3=\frac4{27}(K_c/K)^3$. Putting $\sigma=\tfrac13+t$ makes the left side $\frac2{27}+\frac t3-t^3$, and $t=\tfrac23\cos\varphi$ with $4\cos^3\varphi-3\cos\varphi=\cos3\varphi$ makes it $\frac2{27}(1-\cos3\varphi)$. Therefore
$$s_j=\frac K{3\gamma}\Big[1+2\cos\frac{\theta-2\pi j}3\Big],\qquad\cos\theta=1-2(K_c/K)^3,\quad 0<\theta<\pi .$$
The root $j=0$ lies above $2K/3\gamma$, $j=1$ lies between $0$ and $2K/3\gamma$, and $j=2$ is negative and discarded.

Expanding $-2/\sqrt{s^2+y^2+z^2}=-2/s+(y^2+z^2)/s^3+\dots$ and using $d^2(-2/s)/ds^2=-4/s^3$, the Hessian is diagonal:
$$k_x=\frac{\gamma^2}M-\frac4{s^3},\qquad k_y=\frac{\gamma^2}M+\frac2{s^3},\qquad k_z=\frac2{s^3}.$$
The stationarity condition gives $4/s^3=2\gamma(K-\gamma s)/Ms$, so $k_x=\gamma(3\gamma s-2K)/Ms$. Thus $s_0$ is a minimum and $s_1$ a saddle.

The minimum is a steady motion of the original two-body problem. With the electron a distance $s$ to the left of the proton and both moving at $v\hat{\mathbf y}$, the electron feels $+(2/s^2)\hat{\mathbf x}$ and $\boldsymbol\gamma\times\mathbf v=-\gamma v\hat{\mathbf x}$, and the proton the opposite of each. Both balance for $v=2/\gamma s^2$, and $K=\Pi_y-\gamma x=Mv+\gamma s$ is again the cubic. Each particle drifts across the Coulomb field of the other.

For small oscillations set $\mathbf r=-s_0\hat{\mathbf x}+\mathbf u$ and remove the constant beside $\mathbf p$ by a phase as before. The kinetic term is that of a charge $-\beta$, so $\mu\ddot u_i=\beta(\boldsymbol\gamma\times\dot{\mathbf u})_i-k_iu_i$. With $\omega_i^2=k_i/\mu$ and $\omega_c=\beta\gamma/\mu$,
$$\ddot u_x=-\omega_c\dot u_y-\omega_x^2u_x,\qquad\ddot u_y=\omega_c\dot u_x-\omega_y^2u_y .$$
The ansatz $e^{-i\omega t}$ requires $(\omega_x^2-\omega^2)(\omega_y^2-\omega^2)-\omega^2\omega_c^2=0$, so
$$\omega_\pm^2=\tfrac12\Big[S\pm\sqrt{S^2-4\omega_x^2\omega_y^2}\Big],\qquad S=\omega_x^2+\omega_y^2+\omega_c^2,\qquad\omega_+\omega_-=\omega_x\omega_y .$$
At the saddle $\omega_x^2\omega_y^2<0$, so $\omega_-^2<0$ and the field does not stabilize it. At the minimum the quadratic Hamiltonian is positive definite, its quanta are the classical frequencies, and in harmonic order $E_{\rm out}=V_K(s_0)+\tfrac12(\omega_++\omega_-+\omega_z)$. For $s_0\to\infty$ the product $\omega_+\omega_-$ tends to $\gamma^2/M\mu=\gamma^2/m_em_p$. Because $\omega_c=\gamma(1/m_e-1/m_p)$, the sum $S$ tends to $\gamma^2(m_e^{-2}+m_p^{-2})$, so $\omega_\pm\to\gamma/m_e,\ \gamma/m_p$.

Away from $K_c$ the transverse spread is of order $\ell$, with $\ell^2=2/\gamma$, while the squared oscillator length along $z$ is $1/\sqrt{\mu k_z}\approx s_0^{3/2}$. Since $s_0>2K_c/3\gamma$ means $s_0^3>4M/\gamma^2$, the ratio $\gamma s_0^{3/2}/2$ exceeds $\sqrt M\approx30$. The leading anharmonic parameter therefore comes from the motion along $z$: $\varepsilon=\ell_z^2/s_0^2$ with $\ell_z^2=1/\mu\omega_z$, so that $\omega_z=k_z\ell_z^2=2\varepsilon/s_0$. The next term of the expansion is $-3z^4/4s_0^5$, and $\langle z^4\rangle_n=\tfrac34\ell_z^4(2n^2+2n+1)$ rises by $3\ell_z^4$ from $n=0$ to $n=1$, which shifts the quantum by $-9\ell_z^4/4s_0^5=-\tfrac98\varepsilon\,\omega_z$. In addition $(n+\tfrac12)\omega_z(s)\propto s^{-3/2}$ exerts an outward force $f_n=\tfrac32(n+\tfrac12)\omega_z/s_0$. Treated as static, it lowers the energy by $f_n^2/2k_x$; the difference between $n=1$ and $n=0$ is $-\tfrac94\omega_z^2/k_xs_0^2=-\tfrac94(k_z/k_x)\varepsilon\,\omega_z$. Near $K_c$, where $k_x\to0$, this term diverges and the harmonic picture fails.

At large $K$ the cubic gives $s_0=K/\gamma-2M/\gamma^2s_0^2$. With $\eta=M/\gamma^2s_0^3\ll1$, the term $(K-\gamma s_0)^2/2M=2M/\gamma^2s_0^4$ and the difference between $2/s_0$ and $2\gamma/K$ are both of order $\eta$ relative to $2/s_0$. The identity $(\omega_++\omega_-)^2=S+2\omega_x\omega_y$, in which $S$ changes by $-2/\mu s_0^3$ and $2\omega_x\omega_y=\frac{2\gamma^2}{M\mu}\sqrt{(1-4\eta)(1+2\eta)}$ changes by the same amount to first order in $\eta$, gives $\tfrac12(\omega_++\omega_-)=\gamma/2\mu-1/\gamma s_0^3$. With $2\mu\approx1$, $\tfrac12\omega_z=s_0^{-3/2}$ and $\ell_z^4=s_0^3$, so the quartic term contributes $-\tfrac9{16}s_0^{-2}$. Relative to $2/s_0$ the corrections are therefore of order $\eta$, $1/2\gamma s_0^2$, $1/2\sqrt{s_0}$ and $9/32s_0$. Keeping only $1/2\sqrt{s_0}$ requires $s_0\gg1$, $\gamma s_0^{3/2}\gg1$ and $\eta\ll s_0^{-1/2}$. The last condition is stronger than $\eta\ll1$ and fails in the laboratory example below, where $\eta\approx0.06$ and $1/2\sqrt{s_0}\approx0.002$. Under these conditions
$$E_{\rm out}\approx\frac\gamma{2\mu}-\frac{2\gamma}K\Big[1-\frac1{2\sqrt{s_0}}\Big],$$
and the atom slows down as $K$ grows, $v\approx2\gamma/K^2$.

$K_c$ marks where the classical minimum appears, which is in general not where the ground state moves. If the inner and outer states are distinct, as in the example at $\gamma=1$ below, the ground state moves at the $K^*$ where the inner level reaches the outer one; if $O(F^4)$ is also negligible, $K^{*2}=2M_\perp(E_{\rm out}-E_0)$. This is not a rule for every field: when $K/\gamma$ is comparable with the size of the inner state, the two states merge and the ground state can move outward gradually, even below $K_c$.

### Numbers for hydrogen

Here $M=918.5763$ and $\mu=0.4997278$, and the velocity unit is $1.09385\times10^6$ m/s. The numerical check checks the operator identities on explicit functions, the roots against the numerical slope of $V_K$, the modes against the unreduced two-body Lorentz equations, and the energies by diagonalization. Its inner-well Gaussian basis gives $E_0=-0.999454$ Ry at $\gamma=0$ against the exact $-0.999456$ Ry, and $\alpha=2.2537$ bohr²/Ry, equal to the exact value to these digits.

**Laboratory field.** Take $\gamma=10^{-5}$ ($2.35$ T) and $K=0.6$ bohr⁻¹, so $K/M=6.532\times10^{-4}$, or $714.5$ m/s. For the ground state the coupling is negligible: $F=6.53\times10^{-9}$ Ry/bohr gives $\tfrac12\alpha F^2=4.8\times10^{-17}$ Ry against $K^2/2M=1.96\times10^{-4}$ Ry, so for this state the separated formula is an accurate approximation.

The outer well exists all the same. $K_c^3=27\times918.5763\times10^{-5}/2=0.124008$, so $K_c=0.498674$ bohr⁻¹ ($K_c/M=593.8$ m/s). Then $\cos\theta=1-2\times0.124008/0.216=-0.14822$, $\theta=1.71956$, $K/3\gamma=20000$, and
$$s_0=20000\,(1+2\times0.840177)=53607\text{ bohr}=2.84\ \mu\text{m},\qquad s_1=20000\,(1+2\times0.049569)=21983\text{ bohr}.$$
The minimum is $V=0.06393^2/1837.15-2/53607=2.2247\times10^{-6}-3.73086\times10^{-5}=-3.50839\times10^{-5}$ Ry, and the saddle lies $2.277\times10^{-5}$ Ry higher. The curvatures are $k_x,k_y,k_z=8.28988,\ 12.1847,\ 1.29827$ in $10^{-14}$ Ry/bohr². They give $\omega_z=\sqrt{k_z/\mu}=1.61182\times10^{-7}$, $\omega_+=1.9999351\times10^{-5}$ and $\omega_-=\sqrt{k_xk_y}/\mu\omega_+=1.0056\times10^{-8}$ Ry, the last being 7.7% below the free value $\gamma/m_p=1.0892\times10^{-8}$ Ry. The harmonic level is $-3.50839\times10^{-5}+1.00853\times10^{-5}=-2.49986\times10^{-5}$ Ry, below the saddle and below the threshold $1.00054\times10^{-5}$ Ry, but almost 1 Ry above the ground state.

Diagonalization with the full $V_K$ in a basis confined to the outer well, which omits the coupling to inner Rydberg states, gives $-2.49988\times10^{-5}$ Ry. It gives $\omega_-=1.00621\times10^{-8}$ Ry, 0.06% above the harmonic $1.00561\times10^{-8}$ Ry, and $\omega_+-\gamma/m_e=-6.42\times10^{-10}$ Ry against the harmonic $-6.49\times10^{-10}$ Ry. It also gives $\omega_z=1.60173\times10^{-7}$ Ry, 0.63% below the harmonic value. With $\varepsilon=0.00432$ and $k_z/k_x=0.1566$ the two corrections derived above predict $-(1.125+0.352)\times0.00432=-0.64\%$. The program asserts only that the deviation is below $2\varepsilon$.

The drift is $2/\gamma s_0^2=6.960\times10^{-5}$, or $76.13$ m/s, about a ninth of $K/M$. The numerical $dE/dK$ is $75.81$ m/s, 0.42% below the classical drift. The zero-point term accounts for this at leading order. Differentiating $dV/ds=0$ gives $ds_0/dK=\gamma/Mk_x$, so $d(\omega_z/2)/dK=-\tfrac34(\omega_z/s_0)\,\gamma/Mk_x$. Relative to $2/\gamma s_0^2$ this is $-\tfrac34\varepsilon\,\gamma^2/Mk_x=-0.75\times0.00432\times1.313=-0.43\%$, with the $K$ dependence of $\omega_\pm$ left out.

**Strong field.** At $\gamma=1$ ($2.35\times10^5$ T) the basis gives $E_0=-0.6614$ Ry and $\alpha=0.876$ bohr²/Ry, both from the sum over states and from $E(K=5)$ in the same basis. Then $\alpha\gamma^2/M=0.000954$ and $M_\perp/M=1.0010$. At $\gamma=100$, where $E_0=92.48$ Ry includes the Landau zero point, $\alpha=0.00403$ gives $0.00403\times10^4/918.6=0.0439$ and $M_\perp/M=1.046$.

At $\gamma=1$ the well appears at $K_c=23.146$ bohr⁻¹, but the inner and outer levels, computed in separate bases, cross at $K^*=54.71$ bohr⁻¹, where $s_0=54.08$ bohr, $E=0.96611$ Ry and $F=0.0596$ Ry/bohr. The quadratic law is consistent with this: $\sqrt{1838.9\times(0.96611+0.6614)}=54.71$. Using separate bases neglects tunnelling. A rough, untested estimate takes two transverse Gaussians of length $\ell$ a distance $s_0$ apart, whose overlap is $e^{-s_0^2/4\ell^2}=e^{-\gamma s_0^2/8}$; the gauge phase with wave number $\beta\gamma s_0/2$ adds the factor $e^{-\beta^2\gamma s_0^2/8}$. For $\beta\approx1$ the exponent is $\gamma s_0^2/4=731$, so on this estimate the avoided crossing is sharp. The estimate loses meaning when $s_0$ is comparable with $\ell$ or with the size of the inner state.

At $K=400$ bohr⁻¹, $s_0=400-1837.15/400^2=399.989$ bohr, and the asymptotic form gives $1/2\mu-0.005\times(1-0.025)=1.000545-0.004875=0.995670$ Ry. Diagonalization gives $0.995666$ Ry, and the quartic term $-\tfrac9{16}/400^2=-3.5\times10^{-6}$ Ry matches the difference within rounding. The separated formula would give $E_0+K^2/2M=86.43$ Ry.

## Numbers as computed

```
M = 918.5763 Ry mass unit (2 me)
mu = 0.4997278 Ry mass unit
beta = 0.9989114 
field unit B0 = 235052 T
velocity unit = 1.09385e+06 m/s
g=0 basis E0 = -0.999454 Ry
g=0 exact E0 = -0.999456 Ry
g=0 basis alpha = 2.2537 bohr^2/Ry
g=0 exact alpha = 2.2537 bohr^2/Ry
(a) g = 1e-05, K = 0.6 1/bohr, B = 2.3505 T
Kc = 0.498674 1/bohr
Kc/M = 593.8 m/s
F = 6.53185e-09 Ry/bohr
K^2/2M = 0.000195955 Ry
K/g = 60000 bohr
s0 = 53607 bohr = 2.8368 micrometre
saddle s = 21982.8 bohr
V min = -3.50839e-05 Ry
barrier = 2.27747e-05 Ry
kx, ky, kz = 8.28988e-14, 1.21847e-13, 1.29827e-14 Ry/bohr^2
g/me, g/mp = 2.000000e-05, 1.089234e-08 Ry
w+ harmonic, diag = 1.9999351e-05, 1.9999358e-05 Ry
w- harmonic, diag = 1.00561e-08, 1.00621e-08 Ry
wz harmonic, diag = 1.61182e-07, 1.60173e-07 Ry
lz^2/s0^2 = 0.00432 
E outer harmonic, diag = -2.4998603e-05, -2.4998822e-05 Ry
threshold g/2mu = 1.00054e-05 Ry
K/M, drift, dE/dK = 714.48, 76.13, 75.81 m/s
(c) g = 100, B = 2.351e+07 T
E0 = 92.476 Ry
alpha sum, from E(K=5) = 0.004029, 0.00403 bohr^2/Ry
alpha g^2/M = 0.0439 
Mperp/M = 1.0459 
(b) g = 1, B = 2.351e+05 T
E0 = -0.6614 Ry
alpha sum, from E(K=5) = 0.8764, 0.8764 bohr^2/Ry
alpha g^2/M = 0.000954 
Mperp/M = 1.0010 
threshold g/2mu = 1.00054 Ry
Kc = 23.146 1/bohr
K* diag, estimate = 54.71, 54.71 1/bohr
s0 at K* = 54.08 bohr
E at K* = 0.96611 Ry
F at K* = 0.05956 Ry/bohr
g s0^2/4 at K* = 731 
K = 400 1/bohr
s0 = 399.989 bohr
E diag, asymptote = 0.995666, 0.995670 Ry
naive E0+K^2/2M = 86.43 Ry
```
